# End-to-End Resistance of a Floating Metal Strip on a Conducting Film: a program that tests the result

```python
# Result under test: a floating ideal-metal strip on a current-carrying film has
# end-to-end resistance R = 2 Rs LT tanh(d / (2 LT)) / W, LT = sqrt(rho_c / Rs).
# Rs: film sheet resistance (ohm/sq); rho_c: contact resistivity (ohm um^2);
# d: strip length along the current (um); W: width (um); LT: transfer length (um).
# Independent road: resistor networks solved from Kirchhoff's laws, with the
# metal as a free node, in one dimension and through the film thickness.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def strip_resistance(d, Rs, rho_c, W):
    LT = np.sqrt(rho_c / Rs)
    return 2 * Rs * LT * np.tanh(d / (2 * LT)) / W


def resistive_metal_formula(d, Rs, Rm, rho_c, W):
    total = Rs + Rm
    decay = np.sqrt(rho_c / total)
    return (Rs * Rm * d / total
            + 2 * decay * Rs**2 / total * np.tanh(d / (2 * decay))) / W


def solve_network(a, b, g, source, ground):
    """Node potentials for unit current entering at source, leaving at ground."""
    n = int(max(a.max(), b.max())) + 1
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([a, b, a, b]),
                          np.concatenate([a, b, b, a]))), shape=(n, n)).tocsr()
    keep = np.delete(np.arange(n), ground)
    rhs = np.zeros(n)
    rhs[source] = 1.0
    factor = splu(matrix[keep][:, keep].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    v = np.zeros(n)
    v[keep] = factor.solve(rhs[keep])
    return v


def ladder(d, Rs, rho_c, W, cells=1000, Rm=0.0):
    """Edges: cells+1 film resistors, then cells contact resistors, then metal.
    Nodes: film cells, left end (cells), right end (cells+1), metal node(s)."""
    h = d / cells
    film = np.arange(cells)
    metal = cells + 2 + (film if Rm > 0 else 0 * film)
    g_film = np.full(cells + 1, W / (Rs * h))
    g_film[[0, -1]] *= 2
    a = np.concatenate([[cells], film, film])
    b = np.concatenate([film, [cells + 1], metal])
    g = np.concatenate([g_film, np.full(cells, W * h / rho_c)])
    if Rm > 0:
        a = np.concatenate([a, metal[:-1]])
        b = np.concatenate([b, metal[1:]])
        g = np.concatenate([g, np.full(cells - 1, W / (Rm * h))])
    return a, b, g


def ladder_resistance(d, Rs, rho_c, W, Rm=0.0, cells=1000):
    a, b, g = ladder(d, Rs, rho_c, W, cells, Rm)
    return solve_network(a, b, g, cells, cells + 1)[cells]


def thick_film_resistance(d, Rs, rho_c, W, t, nz=10):
    """Two-dimensional film of thickness t with bare leads, lead part removed."""
    h = t / nz
    lead = 3 * nz
    strip = int(round(d / h))
    nx = strip + 2 * lead
    rho = Rs * t
    idx = np.arange(nx * nz).reshape(nx, nz)
    left, right, metal = nx * nz, nx * nz + 1, nx * nz + 2
    top = idx[lead:lead + strip, -1]
    parts = [(idx[:-1].ravel(), idx[1:].ravel(), W / rho),
             (idx[:, :-1].ravel(), idx[:, 1:].ravel(), W / rho),
             (np.full(nz, left), idx[0], 2 * W / rho),
             (idx[-1], np.full(nz, right), 2 * W / rho),
             (top, np.full(strip, metal), h * W / (rho_c + rho * h / 2))]
    a = np.concatenate([p[0] for p in parts])
    b = np.concatenate([p[1] for p in parts])
    g = np.concatenate([np.full(len(p[0]), p[2]) for p in parts])
    v = solve_network(a, b, g, left, right)
    return v[left] - 2 * lead * h * Rs / W


def diode_contact_resistance(d, Rs, rho_c, W, current, scale):
    """Contact law J = (scale/rho_c)(exp(u/scale)-1), scale in volts."""
    LT = np.sqrt(rho_c / Rs)
    drop = current * Rs / (W * scale)

    def slope(x, y):
        return np.vstack([-drop * y[1],
                          -W * scale / (rho_c * current) * np.expm1(y[0])])

    def ends(ya, yb):
        return np.array([ya[1] - 1, yb[1] - 1])

    x = np.linspace(-d / 2, d / 2, 201)
    guess = np.vstack([-drop * LT * np.sinh(x / LT) / np.cosh(d / (2 * LT)),
                       np.cosh(x / LT) / np.cosh(d / (2 * LT))])
    sol = solve_bvp(slope, ends, x, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return (sol.y[0, 0] - sol.y[0, -1]) * scale / current


# Example: rough typical values, aluminium strip on heavily doped n-type silicon
Rs, rho_c_cm, d, W, t, I0 = 50.0, 1e-6, 4.0, 20.0, 0.2, 1e-3
rho_c = rho_c_cm * 1e8
LT = np.sqrt(rho_c / Rs)
y = d / (2 * LT)
R = strip_resistance(d, Rs, rho_c, W)

# Resistance over the whole range of strip lengths, and both limits
for ratio in (0.1, 0.5, 1.0, 3.0, 8.0, 20.0):
    net = ladder_resistance(ratio * LT, Rs, rho_c, W)
    assert abs(net / strip_resistance(ratio * LT, Rs, rho_c, W) - 1) < 1e-4
    assert net < Rs * ratio * LT / W
    if ratio == 0.1:
        assert abs(net / (Rs * ratio * LT / W) - 1) < 2e-3
    if ratio == 20.0:
        assert abs(net / (2 * Rs * LT / W) - 1) < 2e-4

# Profiles, floating potential, metal current and power split at unit current
cells = 1000
a, b, g = ladder(d, Rs, rho_c, W, cells)
v = solve_network(a, b, g, cells, cells + 1)
R_net = v[cells]
flow = g * (v[a] - v[b])
power = g * (v[a] - v[b])**2
x_mid = (np.arange(cells) + 0.5) * d / cells - d / 2
x_edge = np.arange(1, cells) * d / cells - d / 2
amplitude = Rs * LT / (W * np.cosh(y))
u_net = v[:cells] - v[cells + 2]
assert np.max(abs(u_net + amplitude * np.sinh(x_mid / LT))) < 1e-4 * R
assert np.max(abs(flow[1:cells] - np.cosh(x_edge / LT) / np.cosh(y))) < 1e-4
assert abs(v[cells + 2] / R_net - 0.5) < 1e-7
metal_net = flow[cells + 1:cells + 1 + cells // 2].sum()
metal_fraction = 1 - 1 / np.cosh(y)
assert abs(metal_net - metal_fraction) < 1e-4
P_film = Rs * LT / W * (np.tanh(y) + y / np.cosh(y)**2)
P_contact = Rs * LT / W * (np.tanh(y) - y / np.cosh(y)**2)
assert abs(power[:cells + 1].sum() / P_film - 1) < 1e-4
assert abs(power[cells + 1:].sum() / P_contact - 1) < 1e-4
share = 0.5 - y / np.sinh(2 * y)
assert abs(power[cells + 1:].sum() / R_net - share) < 1e-4
step = 0.01
sensitivity = (np.log(ladder_resistance(d, Rs, rho_c * np.exp(step), W))
               - np.log(ladder_resistance(d, Rs, rho_c * np.exp(-step), W))) / (2 * step)
assert abs(sensitivity - share) < 1e-4

# Ordinary end contact of the same length: all current leaves through the metal
v_end = solve_network(a, b, g, cells, cells + 2)
R_end = Rs * LT / W / np.tanh(d / LT)
assert abs(v_end[cells] / R_end - 1) < 1e-4

# Metal with its own sheet resistance
Rm_al = 3e-6 / 0.5e-4       # 3 micro-ohm cm, 0.5 um thick
Rm_thin = 5.0               # thin silicide-like layer
for Rm in (Rm_al, Rm_thin, 80.0):
    net = ladder_resistance(d, Rs, rho_c, W, Rm)
    assert abs(net / resistive_metal_formula(d, Rs, Rm, rho_c, W) - 1) < 1e-4
R_al = resistive_metal_formula(d, Rs, Rm_al, rho_c, W)
R_thin = resistive_metal_formula(d, Rs, Rm_thin, rho_c, W)

# Finite film thickness at fixed sheet resistance; the mesh has ten layers, so the
# last digits of the small shifts are not converged
R_2d = thick_film_resistance(d, Rs, rho_c, W, t)
R_2d_half = thick_film_resistance(d, Rs, rho_c, W, t / 2)
R_spread = strip_resistance(d, Rs, rho_c + Rs * t**2 / 3, W)
assert abs(R_2d / R - 1) < 0.01
assert 0.2 < (R_2d_half - R) / (R_2d - R) < 0.32
assert abs((R_2d - R) / (R_spread - R) - 1) < 0.15

# Material estimates for the example, in mixed units: cm for resistivity, mobility
# and densities, nm for the depletion width. The width uses the abrupt-depletion
# formula, which is only approximate in a degenerate film. The contact resistivity
# is assumed independently and does not follow from this barrier and doping.
T = 300.0
thermal = const.k * T / const.e
mobility, bending, eps_r, dos_mass = 90.0, 0.6, 11.7, 1.08
resistivity = Rs * t * 1e-4                            # ohm cm
density = 1 / (const.e * mobility * resistivity)       # cm^-3
eps = eps_r * const.epsilon_0
depletion = np.sqrt(2 * eps * bending / (const.e * density * 1e6)) * 1e9
Nc = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * T / const.h**2)**1.5 * 1e-6
E00 = [const.hbar / 2 * np.sqrt(density * 1e6 / (m * const.m_e * eps))
       for m in (0.19, 0.98)]
assert min(E00) > thermal
R_depleted = strip_resistance(d, Rs / (1 - depletion / (t * 1e3)), rho_c, W)
R_warm = strip_resistance(d, 1.1 * Rs, rho_c, W)

# Nonlinear contact: linear law recovered at small current
R_small = diode_contact_resistance(d, Rs, rho_c, W, I0 / 100, thermal)
R_diode = diode_contact_resistance(d, Rs, rho_c, W, I0, thermal)
assert abs(R_small / R - 1) < 1e-5
assert abs(R_diode / R - 1) < 0.01
u_edge = I0 * R / 2


def percent(value):
    return 100 * (value / R - 1)


print(f"sheet resistance Rs = {Rs:.1f} ohm/sq")
print(f"contact resistivity = {rho_c_cm:.1e} ohm cm^2")
print(f"strip length d = {d:.1f} um")
print(f"width W = {W:.1f} um")
print(f"film thickness t = {t:.2f} um")
print(f"current I0 = {I0 * 1e3:.2f} mA")
print(f"transfer length LT = {LT:.4f} um")
print(f"y = d/(2 LT) = {y:.4f}")
print(f"tanh y = {np.tanh(y):.4f}")
print(f"R from formula = {R:.4f} ohm")
print(f"R from ladder network = {R_net:.4f} ohm")
print(f"bare film Rs d/W = {Rs * d / W:.4f} ohm")
print(f"long-strip limit 2 Rs LT/W = {2 * Rs * LT / W:.4f} ohm")
print(f"end contact of length d = {R_end:.4f} ohm")
print(f"end-to-end voltage = {I0 * R * 1e3:.3f} mV")
print(f"film-metal voltage at edge = {u_edge * 1e3:.3f} mV")
print(f"contact current density at edge = {u_edge / rho_c_cm:.0f} A/cm^2")
print(f"metal current at centre = {metal_fraction * I0 * 1e3:.4f} mA")
print(f"power in film = {P_film * I0**2 * 1e6:.3f} uW")
print(f"power in contact = {P_contact * I0**2 * 1e6:.3f} uW")
print(f"contact share of power = {share:.4f}")
print(f"dlnR/dln(rho_c), network = {sensitivity:.4f}")
for length in (0.5, 1.0, 2.0, 4.0, 8.0, 16.0):
    print(f"d = {length:4.1f} um: R = {strip_resistance(length, Rs, rho_c, W):.4f} ohm,"
          f" bare {Rs * length / W:.3f} ohm")
print(f"aluminium sheet resistance = {Rm_al:.3f} ohm/sq")
print(f"R with aluminium = {R_al:.4f} ohm ({percent(R_al):+.2f} %)")
print(f"thin-layer sheet resistance = {Rm_thin:.1f} ohm/sq")
print(f"R with thin layer = {R_thin:.4f} ohm ({percent(R_thin):+.2f} %)")
print(f"R, 2D film = {R_2d:.4f} ohm ({percent(R_2d):+.3f} %)")
print(f"shift, 2D film of half thickness = {percent(R_2d_half):+.3f} %")
print(f"shift from rho_c + Rs t^2/3 = {percent(R_spread):+.3f} %")
print(f"thermal voltage at {T:.0f} K = {thermal * 1e3:.2f} mV")
print(f"shift, diode-law contact = {percent(R_diode):+.3f} %")
print(f"film resistivity = {resistivity:.2e} ohm cm")
print(f"assumed mobility = {mobility:.0f} cm^2/Vs")
print(f"carrier density = {density:.2e} cm^-3")
print(f"density / effective density of states = {density / Nc:.2f}")
print(f"tunnelling energy E00, mass 0.19 = {E00[0] * 1e3:.0f} meV")
print(f"tunnelling energy E00, mass 0.98 = {E00[1] * 1e3:.0f} meV")
print(f"assumed band bending = {bending:.1f} V")
print(f"depletion width = {depletion:.2f} nm")
print(f"shift, depleted film = {percent(R_depleted):+.2f} %")
print(f"shift, Rs raised by 10 % = {percent(R_warm):+.2f} %")
print(f"field in bare film = {I0 * Rs / (W * 1e-4):.1f} V/cm")
print("verified")
```

Output:

```
sheet resistance Rs = 50.0 ohm/sq
contact resistivity = 1.0e-06 ohm cm^2
strip length d = 4.0 um
width W = 20.0 um
film thickness t = 0.20 um
current I0 = 1.00 mA
transfer length LT = 1.4142 um
y = d/(2 LT) = 1.4142
tanh y = 0.8884
R from formula = 6.2818 ohm
R from ladder network = 6.2818 ohm
bare film Rs d/W = 10.0000 ohm
long-strip limit 2 Rs LT/W = 7.0711 ohm
end contact of length d = 3.5603 ohm
end-to-end voltage = 6.282 mV
film-metal voltage at edge = 3.141 mV
contact current density at edge = 3141 A/cm^2
metal current at centre = 0.5409 mA
power in film = 4.195 uW
power in contact = 2.087 uW
contact share of power = 0.3322
dlnR/dln(rho_c), network = 0.3322
d =  0.5 um: R = 1.2371 ohm, bare 1.250 ohm
d =  1.0 um: R = 2.4008 ohm, bare 2.500 ohm
d =  2.0 um: R = 4.3053 ohm, bare 5.000 ohm
d =  4.0 um: R = 6.2818 ohm, bare 10.000 ohm
d =  8.0 um: R = 7.0218 ohm, bare 20.000 ohm
d = 16.0 um: R = 7.0709 ohm, bare 40.000 ohm
aluminium sheet resistance = 0.060 ohm/sq
R with aluminium = 6.2838 ohm (+0.03 %)
thin-layer sheet resistance = 5.0 ohm/sq
R with thin layer = 6.4380 ohm (+2.49 %)
R, 2D film = 6.2953 ohm (+0.215 %)
shift, 2D film of half thickness = +0.055 %
shift from rho_c + Rs t^2/3 = +0.221 %
thermal voltage at 300 K = 25.85 mV
shift, diode-law contact = +0.030 %
film resistivity = 1.00e-03 ohm cm
assumed mobility = 90 cm^2/Vs
carrier density = 6.94e+19 cm^-3
density / effective density of states = 2.46
tunnelling energy E00, mass 0.19 = 104 meV
tunnelling energy E00, mass 0.98 = 46 meV
assumed band bending = 0.6 V
depletion width = 3.34 nm
shift, depleted film = +1.13 %
shift, Rs raised by 10 % = +6.50 %
field in bare film = 25.0 V/cm
verified
```
